Finite-time dissipation bound for reversing a macrospin

1. Premises and conventions

A magnetic logic element stores a bit in the direction of its moment and changes the bit by turning that moment through the angle π. We seek the least heat that Gilbert damping produces when this reversal has to be completed in a given time τ, and the motion and the driving field that achieve it.

SI units are used. Angles are in radians, and magnetic fields are expressed as B = μ₀H, in tesla. The symbols n, b, B, Ω and Γ denote vectors, e_x, e_y and e_z form a right-handed orthonormal basis, and ṅ stands for dn/dt. The premises are as follows.

(P1) Fixed length. The element is a macrospin: its moment is m n, where n(t) is a unit vector and the magnitude m is constant. Its angular momentum is −(m/γ)n. The constant γ > 0 is the magnitude of the gyromagnetic ratio in rad/(s T), so that γ times a field is an angular frequency.

(P2) Internal energy. The element has an energy U(n), a smooth function of direction with no explicit time dependence, which contains its shape and crystal anisotropy. The associated internal field is B_int = −(1/m) ∂U/∂n.

(P3) Drive. An external agent exerts the torque m n × b. The drive field b is bounded and piecewise continuous in time, and it may depend on n. Any torque Γ perpendicular to n can be written in this form, by taking b = (Γ × n)/m, so the description covers current-induced torques as well as applied fields. The total field is B = B_int + b.

(P4) Dynamics. The direction obeys the Gilbert equation with a constant scalar damping parameter α > 0 and no thermal noise:

ṅ = −γ n × B + α n × ṅ.  (1)

The motion n(t) is continuous and piecewise continuously differentiable.

(P5) Heat. The heat Q is the energy that the damping term of (1) removes from the element between t = 0 and t = τ. Losses in the circuit that generates the drive are not counted in Q.

A reversal in time τ is a motion with n(τ) = −n(0).

2. The heat as a functional of the path

Differentiating n·n = 1 gives n·ṅ = 0, so the velocity ṅ is tangent to the unit sphere. Its magnitude v = |ṅ| is the angular speed of the moment. Define the angular velocity Ω = n × ṅ. Because n is a unit vector perpendicular to ṅ, we have Ω × n = ṅ and |Ω| = v.

Multiplying (1) by −m/γ turns it into a balance of angular momentum:

−(m/γ) ṅ = m n × B − ηΩ,  with η = αm/γ.  (2)

The left side is the rate of change of the angular momentum. The first term on the right is the torque of the total field. The second is a friction torque, opposite to the angular velocity and proportional to it. The friction coefficient η has the unit J s, since m is in J/T and γ in 1/(s T).

The power of a torque is its scalar product with the angular velocity. For the friction torque this is −η|Ω|² = −ηv². For the torque of the field, the identity for the scalar product of two cross products gives

m (n × B)·(n × ṅ) = m [(n·n)(B·ṅ) − (n·ṅ)(B·n)] = m B·ṅ.

The left side of (2) is parallel to ṅ and therefore perpendicular to Ω. The scalar product of (2) with Ω is thus

0 = m B·ṅ − ηv².  (3)

Now split B into its two parts. By (P2) and the chain rule, m B_int·ṅ = −dU/dt. The remainder, P = m b·ṅ, is the power that the drive delivers to the moment. Equation (3) becomes

P = dU/dt + ηv².  (4)

The delivered power is partly stored in U and partly removed by the damping. Integrating from 0 to τ, and writing W for the time integral of P, we obtain

W = U(n(τ)) − U(n(0)) + Q,  (5)

Q = η ∫₀^τ v² dt.  (6)

When the initial and final states have equal internal energy, the net work of the drive equals the heat.

Neither U nor b appears in (6). They determine which motion takes place, but once the motion is known, the heat follows from it and from the single coefficient η. A lower bound on the integral of v² over all paths with the given end points is therefore a lower bound on Q for every anisotropy and every drive.

3. The bound

We treat a turn through any angle Θ with 0 < Θ ≤ π, defined by cos Θ = n(0)·n(τ), and put Θ = π at the end. The argument has two steps. The first concerns the shape of the path, and the second the way in which the time is spent along it.

Step 1: the length of the path. The tip of n traces a curve on the unit sphere with length

L = ∫₀^τ v dt.

Take polar coordinates with the pole at n(0), polar angle θ and azimuth ψ. In a basis whose third axis is n(0), the direction is n = (sin θ cos ψ, sin θ sin ψ, cos θ). Its derivatives with respect to θ and ψ are perpendicular to each other and have lengths 1 and sin θ, so

v² = (dθ/dt)² + sin²θ (dψ/dt)².  (7)

The azimuth is undefined at the poles, and we avoid them as follows. The angle θ(t) is continuous and runs from 0 to Θ. Let t₂ be the first time at which θ = Θ, and let t₁ be the last time before t₂ at which θ = 0. Between t₁ and t₂ we have 0 < θ < π, so the coordinates are regular there and (7) applies. Dropping its second term gives v ≥ |dθ/dt|. Hence

L ≥ ∫ v dt ≥ ∫ |dθ/dt| dt ≥ ∫ (dθ/dt) dt = Θ,  (8)

where the three integrals run from t₁ to t₂.

The first inequality in (8) is an equality when the moment is at rest outside the interval from t₁ to t₂. The second is an equality when ψ is constant within that interval, and the third when θ does not decrease there. If any of these conditions fails, the corresponding inequality is strict. Thus L = Θ means that the tip follows a meridian, which is an arc of a great circle, without turning back.

Step 2: the distribution of speed. The mean angular speed is L/τ. Expand the integral of the squared deviation from this mean:

∫₀^τ (v − L/τ)² dt = ∫₀^τ v² dt − 2(L/τ)L + (L/τ)²τ = ∫₀^τ v² dt − L²/τ.

Rearranged, this reads

∫₀^τ v² dt = L²/τ + ∫₀^τ (v − L/τ)² dt.  (9)

The last integral cannot be negative. Since v is piecewise continuous, that integral vanishes when v = L/τ on each piece and is positive otherwise. For a path of given length, constant speed therefore gives the least heat.

Combining the steps. Insert (9) into (6), and write L² = Θ² + (L² − Θ²):

Q = ηΘ²/τ + η(L² − Θ²)/τ + η ∫₀^τ (v − L/τ)² dt.  (10)

This identity divides the heat into three parts. The first is fixed by the end points and the duration. The second is the cost of a detour, and it is non-negative by (8). The third is the cost of uneven speed, and it is non-negative as the integral of a square. It follows that

Q ≥ ηΘ²/τ.  (11)

For a reversal Θ = π, and with η = αm/γ we arrive at the result

Q ≥ Q_min = π²αm/(γτ).  (12)

Equality holds if and only if the second and third parts of (10) both vanish, that is, when the moment moves along half of a great circle at the uniform angular speed

ω = π/τ.  (13)

Every meridian joins n(0) to −n(0), so there is a family of optimal motions, one for each azimuth ψ, and all of them produce the same heat.

The bound holds under premises (P1) to (P5). It can be written as Qτ ≥ π²α(m/γ): the product of heat and duration is at least π²α times the magnitude of the angular momentum being reversed. For an element of volume V and uniform magnetization M_s the moment is m = M_sV, so Q_min is proportional to the volume. Read in the other direction, (12) says that a reversal with a heat budget Q₀ takes a time of at least π²αm/(γQ₀).

4. The cost of other motions

Consider a motion of fixed form that is stretched or compressed in time, n(t) = f(t/τ). With s = t/τ, equation (6) becomes

Q = (η/τ) ∫₀¹ |df/ds|² ds.

The heat of any such family falls as 1/τ, and the ratio Q/Q_min is a pure number that depends on the form f and not on τ. Two examples show the size of this ratio.

In the first, the moment follows a meridian but starts and stops with zero speed:

θ(t) = (π/2)[1 − cos(πt/τ)],  v = (π²/2τ) sin(πt/τ).

Here π²/2τ means π²/(2τ). The mean of sin²(πt/τ) over the interval is 1/2, so the integral of v² is π⁴/(8τ), and

Q = (π²/8) Q_min = 1.23 Q_min.  (14)

The length is L = π, so the whole excess comes from the third part of (10).

In the second, the polar angle advances uniformly while the moment circles the initial axis N times:

θ(t) = πt/τ,  ψ(t) = 2πNt/τ.

Equation (7) gives v² = (π/τ)² + (2πN/τ)² sin²(πt/τ). Using the same mean value,

Q = η(π² + 2π²N²)/τ = (1 + 2·N²) Q_min.  (15)

A single turn about the axis triples the heat, and the excess grows as the square of the number of turns.

5. A drive that attains the bound

To show that Q_min is the minimum, and not merely a lower bound, we must produce a drive under which the optimal motion solves (1). For this purpose we solve (1) for the field.

Let B⊥ = B − (n·B)n be the part of B perpendicular to n. Take the cross product of n with both sides of (1), and use n × (n × B) = −B⊥ and n × (n × ṅ) = −ṅ. The result is n × ṅ = γB⊥ − αṅ, or

γB⊥ = αṅ + n × ṅ.  (16)

Taking the cross product of n with (16) gives γ n × B = α n × ṅ − ṅ, which is (1) again, so the two equations are equivalent. Multiplying (16) by α and subtracting this last relation eliminates n × ṅ:

ṅ = γ(αB⊥ − n × B)/(1 + α²).  (17)

For a drive that is a prescribed continuous function of time, the right side of (17) is continuous in t and smooth in n. By the Picard–Lindelöf theorem the motion is then uniquely determined by n(0).

Given a smooth planned path n(t), we evaluate along it the field

b(t) = (αṅ + n × ṅ)/γ − (B_int)⊥ + λn,  (18)

where λ is an arbitrary constant, and apply this field as a prescribed function of time. The planned path satisfies (16) by construction, and by uniqueness it is the motion that results from the initial direction n(0). Choosing a half great circle traversed at uniform speed, we see that the bound (12) is attained for every U allowed by (P2).

We now evaluate (18) for a flat island with easy axis e_x and hard axis e_z, with the internal energy

U = K n_y² + K_z n_z²,  K_z > K > 0.  (19)

The minima n = ±e_x, with U = 0, are the two logic states. Any path between them crosses the circle n_x = 0. On that circle n_y² + n_z² = 1, so U ≥ K, with equality at n = ±e_y. The constant K is therefore the energy barrier between the states.

Take the half great circle that lies in the plane of the island:

n = e_x cos ωt + e_y sin ωt,  e_φ = −e_x sin ωt + e_y cos ωt.

The unit vector e_φ points along the motion. Then ṅ = ω e_φ and n × ṅ = ω e_z. On this path the internal field is B_int = −2(K/m) sin ωt e_y. It has no z component, and since e_y·e_φ = cos ωt, its part perpendicular to n is −(K/m) sin 2ωt e_φ. Equation (18) becomes

b(t) = (ω/γ) e_z + [αω/γ + (K/m) sin 2ωt] e_φ + λn.  (20)

Each term has its own function. The constant field ω/γ along e_z makes the moment precess through the angle π in the time τ; it is perpendicular to ṅ and does no work. The field αω/γ along e_φ balances the friction and supplies the heat. The term containing K cancels the anisotropy torque. The constant K_z does not appear, because the path has n_z = 0 throughout. The drive is switched on at t = 0 and off at t = τ. At that instant n = −e_x and B_int = 0, so by (17) the moment stays at rest afterwards.

The component λn exerts no torque on the planned path and does no work there, but it changes the curvature of the energy surface around that path. Write a general direction as (cos χ cos φ, cos χ sin φ, sin χ), and form E = U − m b·n for that direction, with b held at its value (20) for the time t. At the point χ = 0, φ = ωt the mixed second derivative vanishes, and

∂²E/∂φ² = 2·K cos 2ωt + mλ,

∂²E/∂χ² = 2(K_z − K sin²ωt) + mλ.

For λ = 0 the first of these is negative while the moment passes over the barrier. A choice λ > 2(K/m) makes both positive along the entire path and leaves the heat equal to Q_min.

6. The role of the barrier

The barrier K is absent from Q_min, although the moment has to climb over it. The power delivered by the drive (20) shows how this comes about:

P = m b·ṅ = ηω² + Kω sin 2ωt.  (21)

The first term integrates to ηω²τ/2 = Q_min/2 over each half of the reversal. The second integrates to K over the first half and to −K over the second. The work done in the two halves is therefore

W₁ = K + Q_min/2,  W₂ = −K + Q_min/2,  (22)

and the sum is Q_min, in agreement with (5). For K > Q_min/2 the work W₂ is negative. The drive lends the energy needed to climb the barrier and takes it back, less the friction loss, during the descent.

Suppose instead that the drive cannot take energy back, so that P ≥ 0 at all times, and consider any reversal from e_x to −e_x with the energy (19). Let t_c be a time at which the moment crosses the circle n_x = 0. Up to t_c it has turned through a right angle in a time shorter than τ. By (11), the heat produced in this first stage is at least

η(π/2)²/t_c ≥ ηπ²/(4τ) = Q_min/4.

For the second stage, integrate (4) from t_c to τ. The heat produced equals the work of the drive in that stage plus the drop in U. The work is non-negative by supposition, and U drops from at least K to zero, so this heat is at least K. Adding the two stages gives

Q ≥ K + Q_min/4  when P ≥ 0 throughout.  (23)

Both (12) and (23) apply to such a drive, and (23) is the stronger of the two when K > 3Q_min/4. In that range, reaching Q_min requires a drive that recovers energy from the moment.

7. Numerical illustration: a logic island reversed in 10 ns

We represent a Permalloy logic island by a model macrospin obeying (P1) to (P5) with the energy (19). All its parameters are assumed, and the results belong to this model. The assumed dimensions are 60 nm × 40 nm × 5 nm, the assumed magnetization is M_s = 8.0 × 10⁵ A/m, the assumed damping is α = 0.01, and the assumed barrier is K = 1.5 eV. An assumed g factor of 2 gives γ = gμ_B/ħ = 1.76 × 10¹¹ rad/(s T), where μ_B is the Bohr magneton. The reversal time is τ = 10 ns.

The volume is V = 12000 nm³, so the moment and the friction coefficient are

m = M_sV = 9.60 × 10⁻¹⁸ A m²,

η = αm/γ = 5.46 × 10⁻³¹ J s.

The optimal motion has the angular speed ω = π/τ = 3.14 × 10⁸ rad/s, and the bound (12) is

Q_min = π²η/τ = 5.39 × 10⁻²² J = 3.36 meV.

With the thermal energy k_BT at 300 K taken as a unit of energy, this is 0.130 k_BT. The heat is released at the constant rate ηω² = 5.39 × 10⁻¹⁴ W. In the same time, the smooth start and stop of (14) would dissipate 4.15 meV, and the spiral of (15) with one turn would dissipate 10.1 meV.

The drive (20) consists of a constant field ω/γ = 1.79 mT normal to the island, a field αω/γ = 0.0179 mT along the motion, and an anisotropy-cancelling field of amplitude K/m = 25.0 mT, also along e_φ. The curvature of the energy surface is positive along the whole path if the longitudinal field λ exceeds 2(K/m) = 50.1 mT.

By (22), the drive delivers W₁ = 1.5017 eV during the first half of the reversal and recovers −W₂ = 1.4983 eV during the second. By (23), a drive unable to recover energy would dissipate at least 1.50 eV in this island, which is 446 times the minimum of 3.36 meV reached by uniform rotation along a great circle.